# Slope of open-circuit voltage decay under bimolecular recombination: test program

```python
"""
Open-circuit voltage decay of a uniform intrinsic layer.
Result under test: with n = p and net recombination k*(n^2 - ni^2),
  dV/dlog10(t) = -2*(kB*T/q)*ln(10)   for 1/(k*n0) << t << 1/(k*ni).
Symbols: n carrier density, n0 its initial value, ni its equilibrium value,
k bimolecular coefficient, V open-circuit voltage, VT = kB*T/q.
Lengths are in cm, times in s, energies in eV, voltages in V.
The parameters are rough values for a thick organic solar cell. The Gaussian
width is narrow for such a material, which keeps Fermi-Dirac effects small;
at 0.075 to 0.10 eV they steepen the slope noticeably.
"""
import numpy as np
from scipy.constants import k as kB, e as q, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
VT = kB * T / q
k = 1e-11
n0 = 1e17
thickness = 500e-7
eps_r = 3.5
eps = eps_r * epsilon_0 / 100.0          # F/cm
states = 1e20                         # per cm3, for each carrier
width = 0.050                         # Gaussian width, eV
gap = 1.40                            # between Gaussian centres, eV
tau = 1e-3                            # first-order lifetime, s
area = 0.1                            # cm2
R_meter = 1e6                         # ohm
mobility = 1e-3                       # cm2/Vs

# Carrier statistics: Fermi-Dirac occupation of a Gaussian density of states.
energy = np.linspace(-10 * width, 10 * width, 4001)
dE = energy[1] - energy[0]
dos = states * np.exp(-energy**2 / (2 * width**2)) / (
    width * np.sqrt(2 * np.pi))


def density(level):
    """Density when the quasi-Fermi level lies at `level` from the centre."""
    return np.sum(dos * expit((level - energy) / VT)) * dE


def voltage_from_levels(n):
    """Quasi-Fermi splitting for n = p, by root finding."""
    level = brentq(lambda x: np.log(density(x) / n), -1.0, 0.2, xtol=1e-13)
    return gap + 2 * level


ni = density(-gap / 2)
N_eff = states * np.exp(width**2 / (2 * VT**2))
ni_boltzmann = N_eff * np.exp(-gap / (2 * VT))
assert abs(ni / ni_boltzmann - 1) < 1e-4

t0 = 1 / (k * n0)
x0 = np.arctanh(ni / n0)
ideal_slope = -2 * VT * np.log(10)
n_c = 2 * eps * VT / (q * thickness**2)


def log_density(times, nc=0.0, life=np.inf, R=np.inf, delta=0.0):
    """Integrate the rate equation; return ln(n/ni) at the given times."""
    times = np.asarray(times, float)

    def rhs(s, y):
        t = t0 * np.expm1(s)
        v = y[0]
        n = ni * np.exp(v)
        excess = ni * np.expm1(v)
        loss = k * (n / n0)**delta * excess * (n + ni) + excess / life
        loss += 2 * VT * v / (R * area * q * thickness)
        return [-(t + t0) * loss / (n + nc)]

    s_eval = np.log1p(times / t0)
    sol = solve_ivp(rhs, (0.0, s_eval[-1]), [np.log(n0 / ni)],
                    method="DOP853", t_eval=s_eval, rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0]


def mean_slope(t1, t2, **effects):
    v = log_density([t1, t2], **effects)
    return 2 * VT * (v[1] - v[0]) / np.log10(t2 / t1)


def local_slope(t, **effects):
    return mean_slope(0.99 * t, 1.01 * t, **effects)


def slope_factor(t):
    return 2 * k * ni * t / np.sinh(2 * (k * ni * t + x0))


# Voltage relation against the numerically found quasi-Fermi levels.
for n in (1e11, 1e13, 1e15, 1e16):
    assert abs(voltage_from_levels(n) - 2 * VT * np.log(n / ni)) < 5e-4

# Closed-form decay against integration, from before t0 to past 1/(k*ni).
t_end = 3 / (k * ni)
times = np.geomspace(0.1 * t0, t_end, 60)
v_num = log_density(times)
v_formula = -np.log(np.tanh(k * ni * times + x0))
assert np.allclose(v_num, v_formula, rtol=1e-6, atol=1e-9)
early = times < 1e-3 / (k * ni)
n_simple = n0 / (1 + times[early] / t0)
assert np.allclose(ni * np.exp(v_num[early]), n_simple, rtol=1e-4)

# Main result: integrated density, then root-found voltage, over one decade.
n_pair = ni * np.exp(log_density([1e-3, 1e-2]))
chain_slope = voltage_from_levels(n_pair[1]) - voltage_from_levels(n_pair[0])
assert abs(chain_slope - ideal_slope) < 2e-4

# Local slope at both ends of the window, and the late exponential law.
for t in (t0, 10 * t0, 1e-3, 0.3 / (k * ni), 1 / (k * ni)):
    assert abs(local_slope(t) / (ideal_slope * slope_factor(t)) - 1) < 1e-3
V_late = 2 * VT * v_num[-1]
V_late_formula = 4 * VT * np.exp(-2 * (k * ni * t_end + x0))
assert abs(V_late / V_late_formula - 1) < 1e-4

# Electrode charge: implicit solution and halved slope.
n_cap = ni * np.exp(log_density([10.0, 100.0], nc=n_c))
t_back = (1/n_cap - 1/n0 + n_c / 2 * (1/n_cap**2 - 1/n0**2)) / k
assert np.allclose(t_back, [10.0, 100.0], rtol=1e-3)
cap_late = mean_slope(10.0, 100.0, nc=n_c)
assert abs(cap_late / (ideal_slope / 2) - 1) < 0.02   # n/n_c is about 1%

# First-order loss: analytic factor against integration.
for t in (1e-5, 1e-4, 1e-3):
    u = t / tau
    factor = u / (1 - np.exp(-u) / (1 + t0 / tau))
    assert abs(local_slope(t, life=tau) / (ideal_slope * factor) - 1) < 1e-3

# Coefficient varying as n**delta.
delta = 0.5
delta_slope = mean_slope(1e-3, 1e-2, delta=delta)
assert abs(delta_slope / (ideal_slope / (1 + delta)) - 1) < 2e-3

# Worked example: one decade, with the neglected effects sized for a uniform
# density. Over this decade, electrode charge flattens the slope only in that
# approximation: resolved Poisson profiles in this 500 nm layer steepen it
# instead, to about -119 to -120 mV/decade. From about 1 ms on, the slope is
# flattened with resolved profiles too. The combined slopes share this limitation.
ta, tb = 1e-5, 1e-4
base = mean_slope(ta, tb)
assert abs(base + 2*VT*np.log((1 + tb/t0) / (1 + ta/t0))) < 1e-6
with_cap = mean_slope(ta, tb, nc=n_c)
with_tau = mean_slope(ta, tb, life=tau)
with_meter = mean_slope(ta, tb, R=R_meter)
with_three = mean_slope(ta, tb, nc=n_c, life=tau, R=R_meter)
assert abs(with_cap) < abs(base) < abs(with_tau)
assert abs(with_meter) > abs(base)
n_ab = ni * np.exp(log_density([ta, tb]))
with_fd = voltage_from_levels(n_ab[1]) - voltage_from_levels(n_ab[0])
n_all = ni * np.exp(log_density([ta, tb], nc=n_c, life=tau, R=R_meter))
with_all = voltage_from_levels(n_all[1]) - voltage_from_levels(n_all[0])
shift_n0 = voltage_from_levels(n0) - 2 * VT * np.log(n0 / ni)
t_low = brentq(lambda t: slope_factor(t) - 0.99, 10 * t0, 1e4 * t0)
t_high = brentq(lambda t: slope_factor(t) - 0.99, 1e-2/(k*ni), 1/(k*ni))
debye = [np.sqrt(eps * VT / (2 * q * n)) * 1e7 for n in n_ab]
t_diff = thickness**2 / (np.pi**2 * mobility * VT)

print(f"temperature = {T:.0f} K; VT = {VT*1e3:.3f} mV")
print(f"k = {k:.1e} cm3/s; n0 = {n0:.1e} cm-3")
print(f"thickness = {thickness*1e7:.0f} nm; eps_r = {eps_r:.1f}")
print(f"states per carrier = {states:.1e} cm-3")
print(f"Gaussian width = {width:.3f} eV; centre gap = {gap:.2f} eV")
print(f"effective density N_eff = {N_eff:.3e} cm-3")
print(f"equilibrium density ni = {ni:.3e} cm-3")
print(f"t0 = 1/(k n0) = {t0*1e6:.3f} us")
print(f"1/(k ni) = {1/(k*ni):.2f} s")
print(f"ideal slope = {ideal_slope*1e3:.2f} mV/decade")
print(f"numerical slope, 1 to 10 ms = {chain_slope*1e3:.2f} mV/decade")
print(f"ideal slope at 330 K = {ideal_slope*330/T*1e3:.2f} mV/decade")
print(f"initial voltage, Boltzmann = {2*VT*np.log(n0/ni):.4f} V")
print("ideal decay: time (s), n (cm-3), V (V), local slope (mV/decade)")
for t in (1e-6, 1e-5, 1e-4, 1e-3, 1e-2, 1.0, 100.0):
    v = log_density([t])[0]
    print(f"  {t:.0e}  {ni*np.exp(v):.3e}  {2*VT*v:.4f}"
          f"  {local_slope(t)*1e3:.2f}")
print(f"slope within 1% from {t_low*1e6:.1f} us to {t_high:.2f} s")
print(f"late voltage at t = {t_end:.1f} s: {V_late*1e3:.4f} mV")
print("mean slopes from 10 to 100 us, uniform-density model (mV/decade):")
print(f"  ideal model = {base*1e3:.2f}")
print(f"  with electrode charge (resolved profiles steepen instead) = {with_cap*1e3:.2f}")
print(f"  with first-order loss = {with_tau*1e3:.2f}")
print(f"  with voltmeter load = {with_meter*1e3:.2f}")
print(f"  with Fermi-Dirac filling = {with_fd*1e3:.2f}")
print(f"  charge, first-order loss and meter = {with_three*1e3:.2f}")
print(f"  all four effects = {with_all*1e3:.2f}")
print(f"first-order lifetime = {tau*1e3:.1f} ms")
print(f"meter = {R_meter/1e6:.0f} Mohm; cell area = {area:.1f} cm2")
print(f"electrode-charge density n_c = {n_c:.3e} cm-3")
print(f"1/(k n_c) = {1/(k*n_c)*1e3:.3f} ms")
print(f"capacitive slope, 10 to 100 s = {cap_late*1e3:.2f} mV/decade")
print(f"slope for k ~ n^{delta:.1f} = {delta_slope*1e3:.2f} mV/decade")
print(f"Fermi-Dirac voltage shift at n0 = {shift_n0*1e3:.2f} mV")
print(f"screening length at 10 us = {debye[0]:.1f} nm")
print(f"screening length at 100 us = {debye[1]:.1f} nm")
print(f"mobility = {mobility:.1e} cm2/Vs")
print(f"diffusion time = {t_diff*1e6:.2f} us")
print("all tests passed")
```

It prints:

```
temperature = 300 K; VT = 25.852 mV
k = 1.0e-11 cm3/s; n0 = 1.0e+17 cm-3
thickness = 500 nm; eps_r = 3.5
states per carrier = 1.0e+20 cm-3
Gaussian width = 0.050 eV; centre gap = 1.40 eV
effective density N_eff = 6.491e+20 cm-3
equilibrium density ni = 1.129e+09 cm-3
t0 = 1/(k n0) = 1.000 us
1/(k ni) = 88.55 s
ideal slope = -119.05 mV/decade
numerical slope, 1 to 10 ms = -119.01 mV/decade
ideal slope at 330 K = -130.96 mV/decade
initial voltage, Boltzmann = 0.9461 V
ideal decay: time (s), n (cm-3), V (V), local slope (mV/decade)
  1e-06  5.000e+16  0.9103  -59.52
  1e-05  9.091e+15  0.8222  -108.23
  1e-04  9.901e+14  0.7075  -117.87
  1e-03  9.990e+13  0.5889  -118.93
  1e-02  9.999e+12  0.4699  -119.04
  1e+00  1.000e+11  0.2318  -119.04
  1e+02  1.393e+09  0.0108  -56.82
slope within 1% from 99.0 us to 10.88 s
late voltage at t = 265.7 s: 0.2563 mV
mean slopes from 10 to 100 us, uniform-density model (mV/decade):
  ideal model = -114.64
  with electrode charge (resolved profiles steepen instead) = -113.74
  with first-order loss = -116.99
  with voltmeter load = -116.24
  with Fermi-Dirac filling = -114.80
  charge, first-order loss and meter = -117.60
  all four effects = -117.76
first-order lifetime = 1.0 ms
meter = 1 Mohm; cell area = 0.1 cm2
electrode-charge density n_c = 4.000e+13 cm-3
1/(k n_c) = 2.500 ms
capacitive slope, 10 to 100 s = -59.92 mV/decade
slope for k ~ n^0.5 = -79.35 mV/decade
Fermi-Dirac voltage shift at n0 = 1.57 mV
screening length at 10 us = 16.6 nm
screening length at 100 us = 50.3 nm
mobility = 1.0e-03 cm2/Vs
diffusion time = 9.80 us
all tests passed
```
